# Self-consistent screening of Gaussian-smeared dipoles and the polarizability of a diatomic: a program that tests the result

```python
"""Self-consistent screening of Gaussian-smeared dipoles (Hartree atomic units).

Result under test: dipoles p_i with density -p_i.grad n_i, where
n_i = exp(-r^2/sigma_i^2)/(pi^1.5 sigma_i^3), respond to a uniform field F as
    p_i = alpha_i (F - sum_{j != i} T_ij p_j),
    T_ij = -grad grad erf(R/s)/R,   s^2 = sigma_i^2 + sigma_j^2.
Equating the self-interaction T_ii with 1/alpha_i gives
    sigma = (sqrt(2/pi) alpha/3)^(1/3).
Two equal atoms have alpha_par = 2 alpha/(1 + alpha t_par), and likewise
alpha_perp, where t_par and t_perp are the eigenvalues of T along and across
the bond. The example is F2, with atomic input and reference from PBE/aug-cc-pVTZ. The
polarizabilities are not converged in this basis: a further diffuse set raises
the free-atom value by about 13 % and changes the comparison for F2 noticeably.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.interpolate import CubicSpline
from scipy.optimize import minimize, minimize_scalar
from scipy.special import erf
from pyscf import dft, gto, lib

lib.num_threads(1)


def width(alpha):
    return (np.sqrt(2 / np.pi) * alpha / 3) ** (1 / 3)


def couplings(R, s):
    """Longitudinal and transverse coupling for combined width s."""
    z = R / s
    g = erf(z) - 2 * z / np.sqrt(np.pi) * np.exp(-z**2)
    t_perp = g / R**3
    t_par = -2 * t_perp + 4 * np.exp(-z**2) / (np.sqrt(np.pi) * s**3)
    return t_par, t_perp


def pair_total(a1, a2, t):
    return (a1 + a2 - 2 * a1 * a2 * t) / (1 - a1 * a2 * t**2)


def equal_pair(alpha, R):
    t_par, t_perp = couplings(R, np.sqrt(2) * width(alpha))
    return 2 * alpha / (1 + alpha * t_par), 2 * alpha / (1 + alpha * t_perp)


# ---- Couplings from the Coulomb energy of two explicit dipole densities ----
def dipole_radial(r, sigma):
    """Radial factor f(r) of the unit-dipole density f(r) cos(theta)."""
    n = np.exp(-r**2 / sigma**2) / (np.pi**1.5 * sigma**3)
    return 2 * r * n / sigma**2


def quadrature_couplings(R, sigma1, sigma2):
    r = np.linspace(0, 30, 12001)
    f1 = dipole_radial(r, sigma1)
    inner = CubicSpline(r, r**3 * f1).antiderivative()
    outer = CubicSpline(r, f1).antiderivative()
    x, wx = np.polynomial.legendre.leggauss(100)
    u, wu = np.polynomial.legendre.leggauss(80)
    rmax = 8 * sigma2
    q = (0.5 * rmax * (x + 1))[:, None]
    weight = 0.5 * rmax * wx[:, None] * wu[None, :] * q**2
    u = u[None, :]
    d = np.sqrt(q**2 + R**2 + 2 * q * R * u)
    # The potential of dipole 1 is h(d) times the coordinate along the dipole.
    h = 4 * np.pi / 3 * (inner(d) / d**3 + outer(30.0) - outer(d))
    f2 = dipole_radial(q, sigma2)
    par = 2 * np.pi * np.sum(weight * f2 * u * h * (R + q * u))
    perp = np.pi * np.sum(weight * f2 * (1 - u**2) * h * q)
    return par, perp


quad = quadrature_couplings(1.7, 0.9, 1.3)
formula = couplings(1.7, np.hypot(0.9, 1.3))
assert np.allclose(quad, formula, rtol=1e-5, atol=1e-7)
alpha_test = 4.0
self_quad = quadrature_couplings(0.0, width(alpha_test), width(alpha_test))
assert np.allclose(np.array(self_quad) * alpha_test, 1, atol=1e-5)

# ---- Unequal tilted pair: minimize the energy, compare with closed forms ----
a1, a2, bond = 3.0, 7.0, 2.6
direction = np.array([1.0, 2.0, 2.0]) / 3
s12 = np.hypot(width(a1), width(a2))


def smeared_coulomb(v):
    distance = np.linalg.norm(v)
    return erf(distance / s12) / distance


step, eye = 1e-3, np.eye(3)
T_fd = np.zeros((3, 3))
for i in range(3):
    for j in range(3):
        for si in (1, -1):
            for sj in (1, -1):
                shifted = bond * direction + step * (si * eye[i] + sj * eye[j])
                T_fd[i, j] -= si * sj * smeared_coulomb(shifted) / (4 * step**2)
F = np.array([0.3, -0.5, 0.8])


def energy(p):
    p1, p2 = p[:3], p[3:]
    return (p1 @ p1 / (2 * a1) + p2 @ p2 / (2 * a2)
            + p1 @ T_fd @ p2 - (p1 + p2) @ F)


best = minimize(energy, np.zeros(6), method="BFGS", options={"gtol": 1e-7})
projector = np.outer(direction, direction)
t_pair = couplings(bond, s12)
tot = [pair_total(a1, a2, t) for t in t_pair]
first = [a1 * (1 - a2 * t) / (1 - a1 * a2 * t**2) for t in t_pair]
tot_tensor = tot[1] * eye + (tot[0] - tot[1]) * projector
first_tensor = first[1] * eye + (first[0] - first[1]) * projector
assert np.allclose(best.x[:3] + best.x[3:], tot_tensor @ F, atol=1e-4)
assert np.allclose(best.x[:3], first_tensor @ F, atol=1e-4)
assert abs(best.fun + 0.5 * F @ tot_tensor @ F) < 1e-5


# ---- Stability of random clusters, smeared against point dipoles ----
def lowest_eigenvalue(positions, alphas, point):
    n = len(alphas)
    A = np.eye(3 * n)
    for i in range(n):
        for j in range(i):
            v = positions[i] - positions[j]
            R = np.linalg.norm(v)
            if point:
                tp, tt = -2 / R**3, 1 / R**3
            else:
                tp, tt = couplings(R, np.hypot(width(alphas[i]), width(alphas[j])))
            block = tt * eye + (tp - tt) * np.outer(v, v) / R**2
            block = block * np.sqrt(alphas[i] * alphas[j])
            A[3*i:3*i+3, 3*j:3*j+3] = block
            A[3*j:3*j+3, 3*i:3*i+3] = block.T
    return np.linalg.eigvalsh(A)[0]


rng = np.random.default_rng(5)
n_clusters = 200
low_smeared, low_point = [], []
for _ in range(n_clusters):
    positions = rng.uniform(0, 5, (4, 3))
    alphas = rng.uniform(1, 15, 4)
    low_smeared.append(lowest_eigenvalue(positions, alphas, False))
    low_point.append(lowest_eigenvalue(positions, alphas, True))
unstable_smeared = int(np.sum(np.array(low_smeared) <= 0))
unstable_point = int(np.sum(np.array(low_point) <= 0))
assert unstable_smeared == 0 and unstable_point > 0

# Antisymmetric mode of a close equal pair: stable at the fixed width, unstable
# at 0.95 times that width.
close = 0.1
s_fixed = np.sqrt(2) * width(alpha_test)
mode_fixed = 1 - alpha_test * max(couplings(close, s_fixed))
mode_narrow = 1 - alpha_test * max(couplings(close, 0.95 * s_fixed))
assert mode_fixed > 0 > mode_narrow

# ---- Limits and the largest longitudinal enhancement ----
far = 30.0
far_par, far_perp = equal_pair(alpha_test, far)
assert abs((far_par - far_perp) * far**3 / (6 * alpha_test**2) - 1) < 1e-3
excess = (far_par + 2 * far_perp) / (6 * alpha_test) - 1
assert abs(excess * far**6 / (2 * alpha_test**2) - 1) < 1e-3
assert np.allclose(equal_pair(alpha_test, 0.01), alpha_test, rtol=1e-3)


def peak(alpha):
    sig = width(alpha)
    res = minimize_scalar(lambda x: -equal_pair(alpha, x * sig)[0] / (2 * alpha),
                          bounds=(1.0, 5.0), method="bounded")
    return res.x, -res.fun


peak_x, peak_value = peak(alpha_test)
assert np.allclose(peak(11.0), (peak_x, peak_value), rtol=1e-4)

# ---- F atom and F2 molecule with PBE in a finite field ----
basis, R_bond, field = "aug-cc-pvtz", 2.7, 0.002


def setup(mf):
    mf.xc = "pbe"
    mf.grids.atom_grid = (50, 194)
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-10, 1e-6, 100
    return mf


def total_density_matrix(mf):
    dm = np.asarray(mf.make_rdm1())
    return dm.sum(axis=0) if dm.ndim == 3 else dm


def polarizability(mf, dm_start, axis, strength):
    """Induced dipole over field; the unperturbed system has no dipole."""
    position = mf.mol.intor("int1e_r")[axis]
    h = mf.mol.intor("int1e_kin") + mf.mol.intor("int1e_nuc")
    h = h + strength * position
    mf.get_hcore = lambda *args: h
    mf.kernel(dm0=dm_start)
    assert mf.converged
    return -np.sum(position * total_density_matrix(mf)) / strength


def spherical_occupation(mo_energy=None, mo_coeff=None):
    """Five spin-up electrons; two spin-down 2p electrons shared by three orbitals."""
    occ = np.zeros(np.shape(mo_energy))
    occ[0, :5] = 1
    occ[1, :2] = 1
    occ[1, 2:5] = 2 / 3
    return occ


def density(mol, dm, points):
    ao = mol.eval_gto("GTOval_sph", points)
    return np.sum((ao @ dm) * ao, axis=1)


atom = gto.M(atom="F 0 0 0", basis=basis, spin=1, unit="Bohr", verbose=0)
mf_atom = setup(dft.UKS(atom))
mf_atom.get_occ = spherical_occupation
mf_atom.kernel()
assert mf_atom.converged
dm_atom_spin = np.asarray(mf_atom.make_rdm1())
dm_atom = dm_atom_spin.sum(axis=0)
probe = density(atom, dm_atom, np.array([[0, 0, 1.5], [1.5, 0, 0],
                                         [1.5 / np.sqrt(2), 1.5 / np.sqrt(2), 0]]))
assert np.ptp(probe) < 1e-3 * probe[0]
pts, wts = mf_atom.grids.coords, mf_atom.grids.weights
volume_free = np.sum(wts * density(atom, dm_atom, pts)
                     * np.linalg.norm(pts, axis=1)**3)
alpha_free = polarizability(mf_atom, dm_atom_spin, 2, field)

half = np.array([0, 0, R_bond / 2])
molecule = gto.M(atom=[["F", tuple(-half)], ["F", tuple(half)]],
                 basis=basis, unit="Bohr", verbose=0)
mf_mol = setup(dft.RKS(molecule))
mf_mol.kernel()
assert mf_mol.converged
dm_mol = np.asarray(mf_mol.make_rdm1())
pts, wts = mf_mol.grids.coords, mf_mol.grids.weights
rho_left = density(atom, dm_atom, pts + half)
rho_right = density(atom, dm_atom, pts - half)
share = rho_left / np.maximum(rho_left + rho_right, 1e-100)
rho_share = wts * share * density(molecule, dm_mol, pts)
electrons = np.sum(rho_share)
assert abs(electrons - 9) < 0.01
volume_bound = np.sum(rho_share * np.linalg.norm(pts + half, axis=1)**3)
ratio = volume_bound / volume_free

ref_par = polarizability(mf_mol, dm_mol, 2, field)
ref_par_double = polarizability(mf_mol, dm_mol, 2, 2 * field)
ref_perp = polarizability(mf_mol, dm_mol, 0, field)
assert abs(ref_par_double / ref_par - 1) < 5e-3

# ---- Screening model for F2 ----
alpha = ratio * alpha_free
sigma = width(alpha)
s = np.sqrt(2) * sigma
zeta = R_bond / s
g = erf(zeta) - 2 * zeta / np.sqrt(np.pi) * np.exp(-zeta**2)
t_par, t_perp = couplings(R_bond, s)
scs_par, scs_perp = equal_pair(alpha, R_bond)
point_par = 2 * alpha / (1 - 2 * alpha / R_bond**3)
point_perp = 2 * alpha / (1 + alpha / R_bond**3)
to_A3 = (physical_constants["Bohr radius"][0] * 1e10)**3


def report(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("Tests of the general result")
report("t_par by quadrature (widths 0.9, 1.3; R 1.7 bohr)", quad[0], "a.u.", 6)
report("t_par by formula", formula[0], "a.u.", 6)
report("t_perp by quadrature", quad[1], "a.u.", 6)
report("t_perp by formula", formula[1], "a.u.", 6)
report("alpha * self-interaction by quadrature", self_quad[0] * alpha_test, "", 6)
print(f"random four-atom clusters: {n_clusters}")
print(f"unstable with smeared dipoles: {unstable_smeared}")
print(f"unstable with point dipoles: {unstable_point}")
report("close-pair mode 1 - alpha*t, fixed width", mode_fixed, "", 5)
report("close-pair mode, width times 0.95", mode_narrow, "", 5)
report("largest alpha_par/(2 alpha)", peak_value)
report("reached at R/sigma", peak_x, "", 3)
print("F2 example, PBE/aug-cc-pVTZ")
report("bond length R", R_bond, "bohr", 2)
report("applied field", field, "a.u.", 4)
report("free-atom polarizability", alpha_free, "bohr^3", 3)
report("free-atom volume integral of r^3 n", volume_free, "bohr^3", 3)
report("Hirshfeld volume integral in F2", volume_bound, "bohr^3", 3)
report("volume ratio", ratio)
report("Hirshfeld electrons per atom", electrons)
report("input alpha", alpha, "bohr^3", 3)
report("sigma", sigma, "bohr")
report("combined width", s, "bohr")
report("zeta", zeta)
report("exp(-zeta^2)", np.exp(-zeta**2), "", 5)
report("g", g)
report("t_par", t_par, "bohr^-3", 5)
report("t_perp", t_perp, "bohr^-3", 5)
report("alpha*t_par", alpha * t_par)
report("alpha*t_perp", alpha * t_perp)
report("unscreened 2 alpha", 2 * alpha, "bohr^3", 3)
for name, par, perp in (("screened", scs_par, scs_perp),
                        ("point-dipole", point_par, point_perp),
                        ("PBE finite-field", ref_par, ref_perp)):
    report(name + " alpha_par", par, "bohr^3", 3)
    report(name + " alpha_perp", perp, "bohr^3", 3)
    report(name + " mean", (par + 2 * perp) / 3, "bohr^3", 3)
    report(name + " anisotropy", par - perp, "bohr^3", 3)
report("PBE alpha_par at doubled field", ref_par_double, "bohr^3", 3)
report("point-dipole divergence distance", (2 * alpha)**(1 / 3), "bohr", 3)
report("screened alpha_par", scs_par * to_A3, "angstrom^3", 3)
report("screened alpha_perp", scs_perp * to_A3, "angstrom^3", 3)
print("ALL CHECKS PASSED")
```

Output:

```
Tests of the general result
t_par by quadrature (widths 0.9, 1.3; R 1.7 bohr): -0.019686 a.u.
t_par by formula: -0.019686 a.u.
t_perp by quadrature: 0.099689 a.u.
t_perp by formula: 0.099689 a.u.
alpha * self-interaction by quadrature: 1.000000
random four-atom clusters: 200
unstable with smeared dipoles: 0
unstable with point dipoles: 172
close-pair mode 1 - alpha*t, fixed width: 0.00287
close-pair mode, width times 0.95: -0.16264
largest alpha_par/(2 alpha): 1.4521
reached at R/sigma: 2.282
F2 example, PBE/aug-cc-pVTZ
bond length R: 2.70 bohr
applied field: 0.0020 a.u.
free-atom polarizability: 3.746 bohr^3
free-atom volume integral of r^3 n: 19.340 bohr^3
Hirshfeld volume integral in F2: 18.749 bohr^3
volume ratio: 0.9694
Hirshfeld electrons per atom: 9.0000
input alpha: 3.632 bohr^3
sigma: 0.9885 bohr
combined width: 1.3979 bohr
zeta: 1.9314
exp(-zeta^2): 0.02398
g: 0.9414
t_par: -0.07585 bohr^-3
t_perp: 0.04783 bohr^-3
alpha*t_par: -0.2754
alpha*t_perp: 0.1737
unscreened 2 alpha: 7.263 bohr^3
screened alpha_par: 10.024 bohr^3
screened alpha_perp: 6.188 bohr^3
screened mean: 7.467 bohr^3
screened anisotropy: 3.836 bohr^3
point-dipole alpha_par: 11.511 bohr^3
point-dipole alpha_perp: 6.132 bohr^3
point-dipole mean: 7.925 bohr^3
point-dipole anisotropy: 5.379 bohr^3
PBE finite-field alpha_par: 12.647 bohr^3
PBE finite-field alpha_perp: 6.537 bohr^3
PBE finite-field mean: 8.574 bohr^3
PBE finite-field anisotropy: 6.110 bohr^3
PBE alpha_par at doubled field: 12.648 bohr^3
point-dipole divergence distance: 1.937 bohr
screened alpha_par: 1.485 angstrom^3
screened alpha_perp: 0.917 angstrom^3
ALL CHECKS PASSED
```
